# The Best Isotropic Mass for a Ballistic Transistor at Fixed Overdrive

## Problem

In a ballistic n-channel transistor, electrons cross from source to drain without scattering. The current is set at the top of the potential barrier next to the source. The channel there is a two-dimensional sheet with one occupied subband, an isotropic parabolic mass $m$, two spin states and $g$ equivalent valleys. The temperature is zero. The drain voltage is high enough that the drain fills no states at the barrier top, so the occupied states are those moving forward, from source to drain.

The gate controls the barrier top through an insulator capacitance $C$ per area. The overdrive $V$ is measured from the gate voltage at which the edge of the empty subband meets the source Fermi level.

(a) With $V$, $C$ and $g$ held fixed, which mass gives the largest current per width $J$? State the condition as a relation between $C$ and the quantum capacitance of the half-filled sheet, $C_h=dn/d\eta$. Here $n$ is the electron density, and $\eta$ is the height of the source Fermi level above the subband edge.

(b) Evaluate the optimum for an insulator of relative permittivity $\kappa=20$ and thickness $t=4$ nm, with $g=1$, $V=0.3$ V and drain voltage $V_D=0.5$ V.

The algebra uses atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$. Voltages and electron energies are written as positive magnitudes, so an energy in eV has the same numerical value as the corresponding voltage in V.

## Hints

1. The occupied region of momentum space is half a disk. Find its area first, then average the forward component of velocity over it.
2. The overdrive is shared. One part raises the Fermi level above the subband edge; the other is the voltage that the electron charge drops across the insulator.
3. Write $J$ with $\eta$ eliminated, and differentiate $\ln J$ with respect to $\ln m$. Powers then become plain numbers.
4. Check the sign of the derivative on both sides of its zero.

## Solution

### Density and current of the half-disk

Each area $d^2k$ of momentum space holds $2g\,d^2k/(2\pi)^2$ states per unit area of the sheet. The half-disk of radius $k_F$ has area $\pi k_F^2/2$, so

$$n=\frac{2g}{4\pi^2}\,\frac{\pi k_F^2}{2}=\frac{g k_F^2}{4\pi}.$$

The parabolic band gives $k_F^2=2m\eta$. Hence

$$n=\frac{gm}{2\pi}\,\eta,\qquad C_h=\frac{dn}{d\eta}=\frac{gm}{2\pi}.$$

If the backward half were filled to the same level, the capacitance would be twice as large, $C_Q=gm/\pi$.

An electron at angle $\theta$ to the transport direction has forward velocity $(k/m)\cos\theta$. Counting current as positive in the direction of electron flow,

$$J=\frac{2g}{4\pi^2}\int_0^{k_F}k\,dk\int_{-\pi/2}^{\pi/2}\frac{k}{m}\cos\theta\,d\theta .$$

The angular integral of the cosine is 2, and the radial integral of $k^2$ is $k_F^3/3$. Therefore

$$J=\frac{g k_F^3}{3\pi^2m}=\frac{g\sqrt m\,(2\eta)^{3/2}}{3\pi^2}.$$

Dividing by the density gives the mean forward velocity,

$$\bar v=\frac Jn=\frac{g k_F^3}{3\pi^2m}\,\frac{4\pi}{g k_F^2}=\frac{4}{3\pi}\,\frac{k_F}{m}.$$

### How the overdrive is shared

Without channel charge, an overdrive $V$ would lower the subband edge by $V$ below the source Fermi level. The electrons raise the edge again by $n/C$, because they repel further electrons. Thus $\eta=V-n/C$, or

$$n=C(V-\eta).$$

Setting this equal to $C_h\eta$ gives

$$\eta=\frac{CV}{C+C_h}.$$

A heavier mass offers more states at a given $\eta$, but it also lowers $\eta$. The maximum comes from this competition.

### The maximum

Substitution of $\eta$ into the current gives

$$J=\frac{g\sqrt m}{3\pi^2}\left(\frac{2CV}{C+C_h}\right)^{3/2}.$$

Because $C_h$ is proportional to $m$, $dC_h/d\ln m=C_h$. With $g$, $C$ and $V$ fixed,

$$\frac{d\ln J}{d\ln m}=\frac12-\frac32\,\frac{C_h}{C+C_h}=\frac{C-2C_h}{2(C+C_h)}.$$

The denominator is positive. The slope is therefore positive for $C_h<C/2$, zero at $C_h=C/2$, and negative above it. The single maximum satisfies

$$\boxed{C_h=\frac C2}.$$

The half-filled quantum capacitance must equal half the insulator capacitance. In terms of the full quantum capacitance, the same condition reads $C_Q=C$.

Solving $gm/(2\pi)=C/2$ for the mass, and using $C=\kappa/(4\pi t)$, gives

$$m^*=\frac{\pi C}{g}=\frac{\kappa}{4gt}.$$

The overdrive has dropped out. In ordinary units the result is $m^*/m_e=\kappa a_0/(4gt)$, where $a_0$ is the Bohr radius.

### Values at the optimum

Putting $C_h=C/2$ into the charge balance gives

$$\eta=\frac{2V}{3},\qquad n=\frac{CV}{3}.$$

Two thirds of the overdrive fill states, and one third drops across the insulator. The gate capacitance in saturation is $dn/dV=CC_h/(C+C_h)=C/3$.

The Fermi velocity follows from $v_F^2=2\eta/m^*=4gV/(3\pi C)$, so the largest current is

$$J_{\max}=n\bar v=\frac{CV}{3}\,\frac{4}{3\pi}\,2\sqrt{\frac{gV}{3\pi C}}
=\frac{8\sqrt{gC}\,V^{3/2}}{9\pi\sqrt{3\pi}}.$$

### Limits and the cost of another mass

Let $x=m/m^*$, so that $C_h=Cx/2$. The current varies as $\sqrt x\,(1+x/2)^{-3/2}$. Dividing by its value at $x=1$ gives

$$\frac{J}{J_{\max}}=\sqrt x\left(\frac{3}{2+x}\right)^{3/2}.$$

For a very light mass, $\eta$ approaches $V$ and $J$ grows as $\sqrt m$: the channel lacks states. For a very heavy mass, $n$ approaches $CV$. Then $\eta$ falls as $1/m$, and the velocity, proportional to $\sqrt{\eta/m}$, also falls as $1/m$. The charge no longer grows, so $J$ falls as $1/m$.

The condition $C_h=C/2$ belongs to saturation. For a small drain voltage, $V_D\ll\eta$, both halves of the disk are filled to nearly the same level, and $\eta=CV/(C+2C_h)$. The current is $V_D\,dJ/d\eta=gV_D\sqrt{2m\eta}/\pi^2$, and its logarithmic slope is

$$\frac12-\frac12\,\frac{2C_h}{C+2C_h}=\frac{C}{2(C+2C_h)}>0.$$

Within that limit, a heavier mass raises the current. At a fixed $V_D$, however, a growing mass lowers $\eta$ until it is comparable to $V_D$ and the limit fails. The current then still has a maximum, at a heavier mass. For $V_D=0.1$ V it lies at $0.24\,m_e$, where $C_h=1.8\,C$ and $\eta$ is just above $V_D$.

### Numbers

The optimum mass is

$$\frac{m^*}{m_e}=\frac{20\,a_0}{4\times1\times4\ \text{nm}}=\frac{1.25\,a_0}{1\ \text{nm}}=0.0661.$$

A numerical search over mass, with the charge balance solved anew at each trial mass, gives the same value. The insulator capacitance is 4.43 µF/cm², and the half-filled quantum capacitance is 2.21 µF/cm².

The Fermi energy is $2(0.3\ \text{eV})/3=0.20$ eV. The drain fills backward states up to $\eta-V_D$, so saturation requires $V_D\ge0.20$ V. The chosen 0.5 V meets this condition. At $V_D=0.1$ V, with the same gate overdrive, the current is 1.14 mA/µm instead of its saturated value.

The charge is $4.427\times0.3/3=0.443$ µC/cm², or $2.76\times10^{12}$ electrons/cm². With a mean forward velocity of $4.38\times10^7$ cm/s, the current is

$$J_{\max}=(0.443\times10^{-6})(4.38\times10^7)\ \text{A/cm}=19.4\ \text{A/cm}=1.94\ \text{mA/µm}.$$

At the same overdrive and capacitance, other masses give:

| $m/m^*$ | $\eta$ (eV) | $J/J_{\max}$ |
|---:|---:|---:|
| 0.25 | 0.267 | 0.770 |
| 0.5 | 0.240 | 0.930 |
| 1 | 0.200 | 1 |
| 2 | 0.150 | 0.919 |
| 4 | 0.100 | 0.707 |

A factor of two in mass costs 7 to 8% of the maximum current. Matching the mass closely therefore brings little gain in this model.

## Variation 1: some electrons return to the source

**Question.** A fraction $\mathcal T$ of the injected electrons reaches the drain, and the rest return. How does the optimum move if $\mathcal T$ does not depend on mass?

**Solution.** Take $\mathcal T$ to be the same for every injected state. The returning fraction $1-\mathcal T$ then adds to the charge at the barrier top. The density is $(2-\mathcal T)C_h\eta$, and the current is $\mathcal T$ times the ballistic expression at the same $\eta$. Charge balance becomes

$$\eta=\frac{CV}{C+(2-\mathcal T)C_h}.$$

The earlier derivative is repeated with $(2-\mathcal T)C_h$ in place of $C_h$. The constant factor $\mathcal T$ does not affect it. Hence

$$(2-\mathcal T)C_h=\frac C2,\qquad m_{\mathcal T}=\frac{m^*}{2-\mathcal T}.$$

For a number, take a rough mobility of 2000 cm²/Vs and a gate length $L=15$ nm. The backscattering mean free path $\lambda$ is the ratio of the conductivity to the ballistic conductance per width. With scattering time $\tau$, the conductivity of the fully filled disk is $gk_F^2\tau/(2\pi m)$. The ballistic conductance is $dJ/d\eta=gk_F/\pi^2$. Their ratio is $\lambda=\pi v_F\tau/2$, here 122 nm.

The usual estimate $\mathcal T=\lambda/(\lambda+L)$ then gives 0.89. The optimum falls to $0.0661/1.11=0.060\,m_e$. At the original mass $m^*$, the current falls from 1.94 to 1.63 mA/µm. The shift of the optimum rests on holding $\mathcal T$ fixed. If $\lambda$ is evaluated anew at each mass, the optimum is $0.069\,m_e$ at fixed mobility and $0.047$ to $0.048\,m_e$ at fixed $\tau$. The value 0.89 also belongs to the Fermi level. Slow and oblique electrons return more often, and they weigh more in the density than in the flux. In a field-free 15 nm slab with isotropic scattering at this $\tau$, the flux transmission is about 0.83, the returned density is about 0.25 of the injected one instead of 0.11, and the current is about 1.4 mA/µm. A scattering region shorter than the gate would make $\mathcal T$ larger in this estimate and the loss smaller.

## Variation 2: the electrons lie inside a body of finite thickness

**Question.** The electrons occupy a hard-walled body of width $w=5$ nm and relative permittivity $\kappa_s=14$, with no electric field behind it. How does the voltage drop inside the body change the optimum?

**Solution.** Let $N(z)$ be the fraction of the electron charge lying deeper than $z$, measured from the insulator. By Gauss's law, the electron potential energy $U$, set to zero at the insulator, rises as $U'(z)=4\pi nN(z)/\kappa_s$. To first order in $n$, the subband shifts by the mean of $U$. Since $|\psi|^2=-N'$, $U(0)=0$ and $N(w)=0$, integration by parts gives

$$\int_0^w|\psi|^2U\,dz=\int_0^wNU'\,dz=\frac{4\pi n}{\kappa_s}\int_0^wN^2\,dz\equiv\frac{4\pi nd}{\kappa_s}.$$

For the lowest hard-wall state, with $u=z/w$, $N=1-u+\sin(2\pi u)/(2\pi)$. The square contributes $1/3$ from $(1-u)^2$, $1/(2\pi^2)$ from the cross term and $1/(8\pi^2)$ from the squared sine. Thus

$$d=w\left(\frac13+\frac{5}{8\pi^2}\right)=0.397\,w=1.98\ \text{nm}.$$

The shift has the form $n/C_w$, with $C_w=\kappa_s/(4\pi d)$. Charge balance now reads $\eta=V-n/C-n/C_w$. The original rule holds with $C$ replaced by the series capacitance $C_s=C/(1+C/C_w)$. Here

$$\frac C{C_w}=\frac{\kappa d}{\kappa_s t}=\frac{20\times1.98}{14\times4}=0.71,$$

and the optimum mass is $0.0661/1.71=0.0387\,m_e$.

This estimate keeps the charge profile rigid. A self-consistent Schrödinger–Poisson calculation lets it deform and gives $0.0391\,m_e$, about 1% higher. That calculation includes the mean electrostatic repulsion, but omits exchange, correlation and penetration into the walls. The omitted terms outweigh the 1%: a rough first-order exchange shift of $-14$ to $-19$ meV raises the optimum by about 6 to 7% and the current at $m^*$ to about 1.5 mA/µm. Without exchange, the self-consistent calculation gives 1.42 mA/µm at $m^*$, 27% below the ideal value.

## The model beside a real device

The parameters lie in the rough regime of a thin-body InGaAs transistor with an HfO₂ gate insulator. A rough bulk InGaAs mass of $0.045\,m_e$ lies between the optima with and without the voltage drop in the body, and in the ideal model it gives 98% of the maximum current. The mass that enters $C_h$ is the in-plane mass of the subband, and confinement raises it: with $\alpha=1.2$/eV (see below) and a 5 nm hard-walled body it is about $0.073\,m_e$, above both optima. With the parameter values chosen here, this voltage drop moves the optimum furthest, by about 41% of $m^*$; for a gate as short as 15 nm, source and drain control can shift it about as far in the opposite direction (see below). A low-permittivity layer between HfO₂ and the channel would reduce $C$, and hence the optimum mass, further. Contact resistance, which also lowers the current of a real device, is not included or sized. The 1.94 mA/µm is therefore a result of the ideal model, not a forecast for a device.

The remaining corrections are taken one at a time, with currents evaluated at $m^*$:

- **Temperature.** At 300 K and fixed overdrive, the current is 1.98 mA/µm and the optimum is $0.069\,m_e$. If an off-current of 100 nA/µm and a gate swing of 0.48 V are fixed instead, the optimum is $0.056\,m_e$. In the dilute off-state, $J\propto\sqrt m\,e^{\eta/k_BT}$. A heavier mass must therefore start from a lower $\eta$, which leaves less overdrive in the on-state.
- **Band shape.** For $E(1+\alpha E)=k^2/(2m)$ with a rough $\alpha=1.2$/eV, the current is 1.85 mA/µm and the optimum edge mass is $0.055\,m_e$. Here $E$ is counted from the subband edge, so $m$ is the in-plane mass at the subband bottom, not the bulk mass. Counted from that edge, a bulk $\alpha$ is reduced to $\alpha/(1+2\alpha E_1)$, where $E_1$ is the confinement energy. For the 5 nm body and bulk mass $0.045\,m_e$ this is about 0.74/eV, which gives 1.88 mA/µm and an optimum of $0.059\,m_e$.
- **Source and drain control.** Suppose these contacts add a capacitance $C_l=0.1C$ at the barrier top, with $V$ defined at the operating drain voltage. Then $\eta=CV/(C+C_l+C_h)$, and the condition becomes $C_h=(C+C_l)/2$. The optimum rises to $0.073\,m_e$, while the current at $m^*$ falls to 1.76 mA/µm. The value $0.1C$ is too small for a 15 nm gate on this stack. A two-dimensional Poisson estimate at mid-channel, with abrupt contacts, charge uniform along the channel and no field behind the 5 nm body, gives source and drain about 45% of the control over the subband edge. This corresponds to $C_l$ of about $0.4$ to $0.5\,C$ and a subthreshold swing near 110 mV/decade. With the body drop included, the optimum is then about $0.067\,m_e$ and the current at $m^*$ about 0.8 mA/µm. A coupling near $0.1C$ needs a gate of roughly 25 to 30 nm. The 0.48 V gate swing above assumes full gate control.
- **Tunnelling.** A WKB estimate with a rectangular barrier as long as the 15 nm gate puts source-to-drain tunnelling at 6% of the thermal off-current. The figure depends strongly on barrier shape: a 10 nm rectangle gives a little over 20%, and a parabolic barrier 15 nm wide at the source Fermi level gives about 110%. With the exact transmission of that parabola, the net excess over the thermal current is about 70%. A similar estimate for the gate insulator, with a rough 2 eV barrier and tunnelling mass $0.2\,m_e$, gives $4\times10^{-5}$ nA/µm. This figure fixes only the order of smallness: a tunnelling mass of $0.1\,m_e$ gives 0.08 nA/µm, still far below the off-current.
- **Higher subband and breakdown.** At $m^*$, the second hard-wall subband lies 0.68 eV above the first for a parabolic band, and with $\alpha=1.2$/eV it lies 0.36 eV above if $m^*$ is the bulk mass, or 0.50 eV above if $m^*$ is the in-plane mass of the first subband. All these spacings exceed the 0.20 eV Fermi energy. The choice $g=1$ also assumes empty L valleys, which lie roughly 0.5 eV above the bulk band edge of InGaAs. For the bulk mass $0.045\,m_e$, confinement and Fermi energy together reach about 0.44 eV at the barrier top, and electrons accelerated by $V_D$ can scatter into these valleys nearer the drain; this is not modelled. The channel charge produces an insulator field of $0.1\ \text{V}/4\ \text{nm}=0.25$ MV/cm, small beside a rough breakdown field of a few MV/cm. This is the on-state field at the barrier top. In the off-state, about 0.7 V stands between gate and drain, or roughly 1.7 MV/cm at the drain edge, which leaves much less margin.

These corrections are not additive. Temperature, band shape, backscattering, contact capacitance and the rigid body drop together give 1.03 mA/µm at $m^*$ when $C_l=0.1C$ is attached at the insulator interface, and 1.01 to 1.06 when it is attached at the charge; the sum of the single shifts gives 0.88 and their product 1.05. As a design rule, $C_h=C/2$ applies to one isotropic parabolic subband at fixed valley number $g$, in cold, ballistic saturation at fixed overdrive, with $C$ including any series voltage drop in the body and a gate long enough that source and drain control is negligible. It does not carry over to anisotropic valleys: varying only the mass along the width, or varying $g$, puts the maximum at $C_h=2C$, and a lighter mass along the transport direction alone always raises the current. The main values are in the numerical output.

## Calculated quantities

```
INPUTS (rough InGaAs/HfO2 regime)
kappa 20; insulator 4 nm; valleys 1
overdrive 0.3 V; drain 0.5 V
gate 15 nm; body 5 nm; body kappa 14
OPTIMUM AT ZERO TEMPERATURE
insulator capacitance: 4.427 uF/cm2
half-filled quantum capacitance: 2.214 uF/cm2
optimum mass, formula: 0.06615 m_e
optimum mass, numerical search: 0.06615 m_e
Fermi energy above barrier: 0.2 eV
electron density: 2.763 1e12/cm2
mean forward velocity: 4.377 1e7 cm/s
maximum current: 1.938 mA/um
current at drain 0.1 V: 1.141 mA/um
MASS SCAN: m/m*, mass (m_e), Fermi energy (eV), J (mA/um), J/Jmax
0.25 0.0165 0.2667 1.4917 0.7698
0.50 0.0331 0.2400 1.8011 0.9295
1.00 0.0661 0.2000 1.9377 1.0000
2.00 0.1323 0.1500 1.7799 0.9186
4.00 0.2646 0.1000 1.3702 0.7071
rough InGaAs mass: 0.045 m_e
J/Jmax at that mass: 0.9767
NEGLECTED EFFECTS, ONE AT A TIME (J at the ideal optimum mass)
temperature: 300 K
warm current: 1.978 mA/um
warm optimum mass, fixed overdrive: 0.06911 m_e
off-current held: 100 nA/um
gate swing for that off-current: 0.4832 V
warm optimum mass, fixed off-current: 0.05643 m_e
nonparabolicity, rough: 1.2 1/eV
nonparabolic current: 1.852 mA/um
nonparabolic optimum edge mass: 0.05536 m_e
effective well depth / body width: 0.3967
current with well drop: 1.415 mA/um
optimum mass with well drop: 0.03905 m_e
optimum mass, rigid series rule: 0.03872 m_e
mobility, rough: 2000 cm2/Vs
mean free path: 121.8 nm
transmission over gate length: 0.8904
current with backscattering: 1.635 mA/um
optimum mass with backscattering: 0.05961 m_e
source+drain / gate capacitance, rough: 0.1
current with lead capacitance: 1.759 mA/um
optimum mass with lead capacitance: 0.07276 m_e
off-state tunnelling / thermal current: 0.05991
gate barrier, rough: 2 eV
gate tunnelling mass, rough: 0.2 m_e
gate leakage: 4.036e-05 nA/um
second subband spacing: 0.6821 eV
insulator field from channel charge: 0.25 MV/cm
```
